# Prony's method for two Debye times, and how noise defeats it: test program

```python
"""Prony recovery of two Debye processes from four equally spaced samples.

Result under test: P(t) = A1 exp(-t/tau1) + A2 exp(-t/tau2) is recovered
exactly from y_n = P(n h), n = 0..3. With independent noise sigma per sample,
the relative errors grow as sigma/L^2 (times) and sigma/L^3 (amplitudes),
L = ln(tau1/tau2), while complex roots need D = y0 y2 - y1^2 <= 0.
Symbols: z_j = exp(-h/tau_j), delta = z1 - z2; process 1 is the slower one.
Times are in ms, polarization charges in nC/cm2 unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.stats import norm

rng = np.random.default_rng(12345)


def samples(a1, a2, t1, t2, h):
    n = np.arange(4)
    return a1 * np.exp(-n * h / t1) + a2 * np.exp(-n * h / t2)


def prony(y):
    """Return z1, z2, A1, A2 (complex type); works on columns of samples."""
    y0, y1, y2, y3 = y
    det = y0 * y2 - y1**2
    s = (y0 * y3 - y1 * y2) / det
    p = (y1 * y3 - y2**2) / det
    gap = np.sqrt(s * s - 4 * p + 0j)
    z1, z2 = (s + gap) / 2, (s - gap) / 2
    a1 = (y1 - z2 * y0) / gap
    return z1, z2, a1, y0 - a1


def recovered(y, h):
    z1, z2, a1, a2 = [complex(v) for v in prony(y)]
    assert max(abs(z1.imag), abs(z2.imag)) == 0
    assert 0 < z2.real < z1.real < 1
    return np.array([-h / np.log(z1.real), -h / np.log(z2.real),
                     a1.real, a2.real])


def looks_physical(z1, z2, a1, a2):
    return ((z1.imag == 0) & (z2.imag == 0) & (z2.real > 0)
            & (z1.real < 1) & (a1.real > 0) & (a2.real > 0))


def inverse_jacobian(a1, a2, t1, t2, h):
    """Rows: response of A1, A2, ln tau1, ln tau2 to the four samples."""
    base = np.array([a1, a2, np.log(t1), np.log(t2)], dtype=complex)
    jac = np.empty((4, 4))
    for k in range(4):
        q = base.copy()
        q[k] += 1e-30j
        jac[:, k] = samples(q[0], q[1], np.exp(q[2]), np.exp(q[3]), h).imag
    return np.linalg.inv(jac / 1e-30)


def filters(a, t, z, z_other, h):
    """Derived cubic filters for the amplitude and ln(time) of one process."""
    d = z - z_other
    amp = -2 * np.poly([z_other, z_other, z + d / 2])[::-1] / d**3
    log_time = np.poly([z, z_other, z_other])[::-1] / d**2 * t / (h * z * a)
    return amp, log_time


def noise_gain(x):
    z = np.exp(-x)
    return np.sqrt(1 + 9*z**2 + 9*z**4 + z**6) / (x * z)**3


def pair(log_ratio):
    return t_mean * np.exp(log_ratio / 2), t_mean * np.exp(-log_ratio / 2)


# Rough typical inputs for a shorted high-permittivity oxide film capacitor
A1, A2, tau1, tau2, h, sigma = 6.0, 4.0, 20.0, 5.0, 10.0, 0.001
t_mean = np.sqrt(tau1 * tau2)
truth = np.array([tau1, tau2, A1, A2])

# Recovery from samples made by integrating the two Debye rate equations
sol = solve_ivp(lambda t, q: [-q[0] / tau1, -q[1] / tau2], (0, 3 * h),
                [A1, A2], method="DOP853", t_eval=np.arange(4) * h,
                rtol=1e-12, atol=1e-13, max_step=h / 20)
y = sol.y.sum(axis=0)
found = recovered(y, h)
assert np.allclose(found, truth, rtol=1e-6)
z1, z2, _, _ = [complex(v).real for v in prony(y)]
D = y[0] * y[2] - y[1]**2
assert np.isclose(D, A1 * A2 * (np.exp(-h/tau1) - np.exp(-h/tau2))**2,
                  rtol=1e-7)

print("film capacitor, rough inputs: A1, A2 = %.1f, %.1f nC/cm2" % (A1, A2))
print("tau1, tau2, spacing h = %.1f, %.1f, %.1f ms" % (tau1, tau2, h))
print("noise sigma = %.4f nC/cm2" % sigma)
print("samples y0..y3 = %.6f %.6f %.6f %.6f nC/cm2" % tuple(y))
print("determinant D = %.6f (nC/cm2)^2" % D)
print("s = %.6f, p = %.6f (no unit)" %
      ((y[0]*y[3] - y[1]*y[2]) / D, (y[1]*y[3] - y[2]**2) / D))
print("roots z1, z2 = %.6f, %.6f (no unit)" % (z1, z2))
print("recovered tau1, tau2 = %.5f, %.5f ms" % tuple(found[:2]))
print("recovered A1, A2 = %.5f, %.5f nC/cm2" % tuple(found[2:]))

# Filters against the inverted forward map and differences of the algorithm
for ratio in (4.0, 2.0):
    t1, t2 = pair(np.log(ratio))
    y_clean = samples(A1, A2, t1, t2, h)
    w1, w2 = np.exp(-h / t1), np.exp(-h / t2)
    f1 = filters(A1, t1, w1, w2, h)
    f2 = filters(A2, t2, w2, w1, h)
    derived = np.array([f1[0], f2[0], f1[1], f2[1]])
    numeric = np.empty((4, 4))
    for n in range(4):
        step = np.zeros(4)
        step[n] = 1e-5
        up, dn = recovered(y_clean + step, h), recovered(y_clean - step, h)
        diff = (up - dn) / 2e-5
        numeric[:, n] = [diff[2], diff[3], diff[0] / t1, diff[1] / t2]
    assert np.allclose(derived, inverse_jacobian(A1, A2, t1, t2, h),
                       rtol=1e-8, atol=1e-9)
    assert np.allclose(derived, numeric, rtol=1e-4, atol=1e-5)

# Close-time laws; the allowed deviation is the next order in L
for ratio in (1.02, 1.05):
    L = np.log(ratio)
    inv = inverse_jacobian(A1, A2, *pair(L), h)
    G = noise_gain(h / t_mean)
    assert abs(np.linalg.norm(inv[0]) * L**3 / (2 * G) - 1) < L
    assert abs(np.linalg.norm(inv[2]) * A1 * L**2 / G - 1) < 2 * L

# Conditions on the samples against the roots and amplitudes themselves
m = 200000
taus = np.exp(rng.uniform(np.log(0.3), np.log(5), (2, m)))
weight = rng.uniform(0.1, 1, (2, m))
order = np.arange(4)[:, None]
trial = sum(weight[j] * np.exp(-order / taus[j]) for j in range(2))
trial = trial + 10**rng.uniform(-4, -0.5, m) * rng.normal(size=(4, m))
r1, r2, b1, b2 = prony(trial)
u0, u1, u2, u3 = trial
positive_det = (u0 > 0) & (u0 * u2 - u1**2 > 0)
assert np.all(r1.imag[positive_det] == 0)
assert np.all((b1.real > 0)[positive_det] & (b2.real > 0)[positive_det])
assert np.any(r1.imag != 0)
criterion = (positive_det & (u1 > 0) & (u0 > u1) & (u1*u3 - u2**2 > 0)
             & ((u0 - u1) * (u2 - u3) - (u1 - u2)**2 > 0))
actual = looks_physical(r1, r2, b1, b2)
assert np.array_equal(criterion, actual)
assert 0.05 < actual.mean() < 0.95

# Noise scan at fixed geometric mean of the two times
print("scan at fixed mean time %.1f ms, %d trials per row" % (t_mean, m))
print("linear sd and Monte Carlo half-width (16-84%, physical only), then")
print("shares: physical; physical with A1 off by >50%; D<=0; complex")
for ratio in (4.0, 2.0, 1.5, 1.2, 1.06):
    t1, t2 = pair(np.log(ratio))
    clean = samples(A1, A2, t1, t2, h)
    noisy = clean[:, None] + sigma * rng.normal(size=(4, m))
    r1, r2, b1, b2 = prony(noisy)
    ok = looks_physical(r1, r2, b1, b2)
    wrong = ok & (np.abs(b1.real - A1) > 0.5 * A1)
    est = -h / np.log(r1.real[ok])
    lo, hi = np.percentile(est, [16, 84])
    width = (hi - lo) / 2 / t1
    inv = inverse_jacobian(A1, A2, t1, t2, h)
    sd_amp = sigma * np.linalg.norm(inv[0]) / A1
    sd_time = sigma * np.linalg.norm(inv[2])
    bad_det = np.mean(noisy[0] * noisy[2] - noisy[1]**2 <= 0)
    det_sd = sigma * np.sqrt(clean[0]**2 + 4*clean[1]**2 + clean[2]**2)
    predicted = norm.cdf(-(clean[0]*clean[2] - clean[1]**2) / det_sd)
    assert abs(bad_det - predicted) < 0.006
    if ratio == 4.0:
        one_sigma = (norm.ppf(0.84) - norm.ppf(0.16)) / 2
        assert abs(width / (one_sigma * sd_time) - 1) < 0.02
        assert abs(np.std(b1.real) / (A1 * sd_amp) - 1) < 0.02
    if ratio == 1.2:
        assert ok.mean() > 0.9 and wrong.mean() > 0.5
    print("ratio %.2f: delta %.4f; linear tau1 %.2f%%, A1 %.2f%%; MC tau1 %.2f%%"
          % (ratio, np.exp(-h/t1) - np.exp(-h/t2), 100*sd_time,
             100*sd_amp, 100*width))
    print("   shares %.2f%%; %.2f%%; %.2f%% (formula %.2f%%); %.2f%%" %
          (100*ok.mean(), 100*wrong.mean(), 100*bad_det, 100*predicted,
           100*np.mean(r1.imag != 0)))

# One-sigma errors of alternating sign: individual recoveries
for ratio in (4.0, 1.2):
    t1, t2 = pair(np.log(ratio))
    print("ratio %.1f, true times %.3f, %.3f ms; errors of one sigma:" %
          (ratio, t1, t2))
    for sign in (1, -1):
        err = sign * sigma * np.array([1, -1, 1, -1])
        r = recovered(samples(A1, A2, t1, t2, h) + err, h)
        print("   first error %+.3f: times %.3f, %.3f ms; A %.3f, %.3f nC/cm2"
              % (err[0], *r))

# Resolution limit, defined by sd(A1) = A1
limits = []
for noise in (sigma, 10 * sigma):
    law = (2 * noise * noise_gain(h / t_mean) / A1)**(1 / 3)
    full = brentq(lambda L: noise * np.linalg.norm(
        inverse_jacobian(A1, A2, *pair(L), h)[0]) - A1, 0.05, 1.2)
    assert abs(law / full - 1) < 0.03
    limits.append(full)
    print("sigma %.3f nC/cm2: limiting ratio %.4f (law %.4f)" %
          (noise, np.exp(full), np.exp(law)))
assert abs(limits[1] / limits[0] / 10**(1 / 3) - 1) < 0.03

# Best spacing, also found from the inverted forward map
best = minimize_scalar(noise_gain, bounds=(0.3, 3), method="bounded").x
direct = minimize_scalar(lambda x: np.linalg.norm(inverse_jacobian(
    A1, A2, *pair(np.log(1.02)), x * t_mean)[0]),
    bounds=(0.3, 3), method="bounded").x
assert abs(best / direct - 1) < 0.01
print("best spacing h/tau = %.3f (direct search %.3f)" % (best, direct))
print("noise gain G at h/tau = 0.2, 1, best: %.1f, %.2f, %.2f" %
      (noise_gain(0.2), noise_gain(1.0), noise_gain(best)))

# Effects outside the model, with rough device inputs
thick_nm, volt, eps_r, area_cm2, temp = 10.0, 1.0, 20.0, 0.01, 300.0
field = volt / (thick_nm * 1e-9)
charge_unit = const.epsilon_0 * field * 1e5
print("film %.0f nm, %.1f V, %.1f MV/cm, eps_r %.0f, area %.2f cm2, %.0f K" %
      (thick_nm, volt, field / 1e8, eps_r, area_cm2, temp))
print("slow permittivity steps A/(eps0 E) = %.4f, %.4f" %
      (A1 / charge_unit, A2 / charge_unit))
cap = const.epsilon_0 * eps_r * area_cm2 * 1e-4 / (thick_nm * 1e-9)
print("thermal charge noise sqrt(kTC)/area = %.5f nC/cm2" %
      (np.sqrt(const.k * temp * cap) * 1e9 / area_cm2))
ohm = 100.0
print("time constant RC at %.0f ohm = %.3f us" % (ohm, ohm * cap * 1e6))
slow_a, slow_t = 0.1, 1000.0
r = recovered(y + slow_a * np.exp(-np.arange(4) * h / slow_t), h)
print("third process %.1f nC/cm2, %.0f ms: tau1 %+.2f%%, tau2 %+.2f%%" %
      (slow_a, slow_t, *(100 * (r[:2] / truth[:2] - 1))))
spread = 0.2
node, wt = np.polynomial.hermite_e.hermegauss(24)
wt = wt / wt.sum()
broad = sum(c * samples(A1, A2, tau1*np.exp(spread*g), tau2*np.exp(spread*g), h)
            for g, c in zip(node, wt))
r = recovered(broad, h)
print("spread %.1f in ln(tau): tau1 %+.2f%%, tau2 %+.2f%%" %
      (spread, *(100 * (r[:2] / truth[:2] - 1))))
barrier_act = 0.5
print("activation %.1f eV: times change by %.2f%% per K" %
      (barrier_act, 100 * barrier_act * const.e / (const.k * temp**2)))
offset_mV, rho = 0.1, 1e14
leak = offset_mV*1e-3 / (rho * thick_nm*1e-7) * 3*h*1e-3 * 1e9
print("leakage at %.1f mV, %.0e ohm cm over record = %.1e nC/cm2" %
      (offset_mV, rho, leak))
phi, mass = 1.5, 0.2
wkb = (4 * np.sqrt(2 * mass * const.m_e) / (3 * const.hbar * const.e * field)
       * ((phi * const.e)**1.5 - ((phi - volt) * const.e)**1.5))
print("poling: barrier %.1f eV, mass %.1f m_e, WKB transmission %.1e" %
      (phi, mass, np.exp(-wkb)))
breakdown = 5.0
print("rough breakdown field %.1f MV/cm = %.1f times the poling field" %
      (breakdown, breakdown / (field / 1e8)))
print("every check passed")
```

Running it gives:

```
film capacitor, rough inputs: A1, A2 = 6.0, 4.0 nC/cm2
tau1, tau2, spacing h = 20.0, 5.0, 10.0 ms
noise sigma = 0.0010 nC/cm2
samples y0..y3 = 10.000000 4.180525 2.280539 1.348696 nC/cm2
determinant D = 5.328602 (nC/cm2)^2
s = 0.741866, p = 0.082085 (no unit)
roots z1, z2 = 0.606531, 0.135335 (no unit)
recovered tau1, tau2 = 20.00000, 5.00000 ms
recovered A1, A2 = 6.00000, 4.00000 nC/cm2
scan at fixed mean time 10.0 ms, 200000 trials per row
linear sd and Monte Carlo half-width (16-84%, physical only), then
shares: physical; physical with A1 off by >50%; D<=0; complex
ratio 4.00: delta 0.4712; linear tau1 0.33%, A1 0.48%; MC tau1 0.33%
   shares 100.00%; 0.00%; 0.00% (formula 0.00%); 0.00%
ratio 2.00: delta 0.2500; linear tau1 1.10%, A1 3.27%; MC tau1 1.09%
   shares 100.00%; 0.00%; 0.00% (formula 0.00%); 0.00%
ratio 1.50: delta 0.1481; linear tau1 3.11%, A1 15.79%; MC tau1 3.14%
   shares 100.00%; 0.17%; 0.00% (formula 0.00%); 0.00%
ratio 1.20: delta 0.0670; linear tau1 15.35%, A1 171.23%; MC tau1 23.22%
   shares 99.81%; 67.41%; 0.00% (formula 0.00%); 0.00%
ratio 1.06: delta 0.0214; linear tau1 151.42%, A1 5228.58%; MC tau1 112.47%
   shares 26.05%; 24.71%; 18.94% (formula 18.92%); 0.03%
ratio 4.0, true times 20.000, 5.000 ms; errors of one sigma:
   first error +0.001: times 19.899, 4.939 ms; A 6.045, 3.956 nC/cm2
   first error -0.001: times 20.104, 5.061 ms; A 5.954, 4.045 nC/cm2
ratio 1.2, true times 10.954, 9.129 ms; errors of one sigma:
   first error +0.001: times 10.339, 5.318 ms; A 9.750, 0.251 nC/cm2
   first error -0.001: times 23.532, 10.100 ms; A 0.113, 9.886 nC/cm2
sigma 0.001 nC/cm2: limiting ratio 1.2439 (law 1.2434)
sigma 0.010 nC/cm2: limiting ratio 1.6051 (law 1.5990)
best spacing h/tau = 1.204 (direct search 1.204)
noise gain G at h/tau = 0.2, 1, best: 768.3, 31.02, 29.13
film 10 nm, 1.0 V, 1.0 MV/cm, eps_r 20, area 0.01 cm2, 300 K
slow permittivity steps A/(eps0 E) = 0.0678, 0.0452
thermal charge noise sqrt(kTC)/area = 0.00086 nC/cm2
time constant RC at 100 ohm = 1.771 us
third process 0.1 nC/cm2, 1000 ms: tau1 +7.00%, tau2 +4.68%
spread 0.2 in ln(tau): tau1 +2.82%, tau2 +1.57%
activation 0.5 eV: times change by 6.45% per K
leakage at 0.1 mV, 1e+14 ohm cm over record = 3.0e-05 nC/cm2
poling: barrier 1.5 eV, mass 0.2 m_e, WKB transmission 2.1e-20
rough breakdown field 5.0 MV/cm = 5.0 times the poling field
every check passed
```
